**Quantized resistance across a gated Hall-bar section**

The program tests \(R_L=(h/e^2)(1/\nu_G-1/\nu_B)\), where \(\nu_B\) and \(\nu_G<\nu_B\) are the integer fillings of the ungated and gated regions. It asserts the terminal formulas by symbolic elimination of the floating probes. It also computes all six-contact transmissions from a lattice Hamiltonian with absorbing contacts, and asserts that the resulting resistances agree with the formulas within \(0.005\,h/e^2\). The lattice gives \(0.50001\,h/e^2\) for fillings 2 and 1, and \(0.16686\,h/e^2\) for fillings 3 and 2 with weak disorder, against 0.50000 and 0.16667 from the formula. A matrix exponential of channel exchange rates tests the reading of probes that touch only the transmitted channels. For the AlGaN/GaN example with fillings 4 and 2, the output gives \(R_L=6453.2\ \Omega\) at 10.34 T. It also prints estimates of thermally activated bulk conduction, incomplete mixing, channel leakage and gate tunnelling.

## Numerical check

```python
"""Longitudinal resistance across a gated section of a quantum Hall bar.

Result under test:  R_L = (h/e^2) (1/nu_G - 1/nu_B),  nu_G < nu_B,
nu_B = integer filling of the ungated parts, nu_G = filling under the gate.
Contacts, clockwise: S source, UL and UR upper probes, D drain,
LR and LL lower probes. T[p, q] = total transmission into p from q.
Potentials are electrochemical potentials divided by e.
The lattice test uses hopping energy 1, lattice spacing 1 and no spin.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import expm, solve_banded

S, UL, UR, D, LR, LL = range(6)
FLOATING = [UL, UR, LR, LL]


def potentials_per_current(T):
    """Solve the multi-terminal current equations; potentials in h/e^2 * I."""
    off = np.array(T, dtype=float)
    np.fill_diagonal(off, 0.0)
    K = np.diag(off.sum(axis=0)) - off
    mu = np.zeros(6)
    mu[S] = 1.0
    mu[FLOATING] = np.linalg.solve(K[np.ix_(FLOATING, FLOATING)],
                                   -K[FLOATING, S])
    return mu / (K[S] @ mu)


def routing(nu_b, t):
    """Edge-channel routing with total transmission t under the gate."""
    return {(UL, S): nu_b, (UR, UL): t, (UR, LR): nu_b - t, (D, UR): nu_b,
            (LR, D): nu_b, (LL, LR): t, (LL, UL): nu_b - t, (S, LL): nu_b}


# ---- symbolic elimination of the floating probes -------------------------
nb, tg = sp.symbols("nu_B t", positive=True)
m = sp.symbols("m0:6")
flow = routing(nb, tg)
net = [sum(v * m[p] for (_, q), v in flow.items() if q == p)
       - sum(v * m[q] for (r, q), v in flow.items() if r == p)
       for p in range(6)]
fixed = {m[S]: 1, m[D]: 0}
sol = sp.solve([net[p].subs(fixed) for p in FLOATING],
               [m[p] for p in FLOATING], dict=True)[0]
sol.update(fixed)
current = net[S].subs(sol)


def symbolic_resistance(a, b):
    return (sol[m[a]] - sol[m[b]]) / current


for pair, expected in [((UL, UR), 1/tg - 1/nb), ((LL, LR), 1/tg - 1/nb),
                       ((S, D), 1/tg), ((UL, LL), 1/nb), ((UR, LR), 1/nb),
                       ((UL, LR), 1/tg), ((UR, LL), 2/nb - 1/tg)]:
    assert sp.simplify(symbolic_resistance(*pair) - expected) == 0

# ---- coherent lattice calculation from the Hamiltonian -------------------
Q = 12                      # one flux quantum per Q plaquettes
WIDTH, LENGTH = 34, 112


def midgap_energies():
    """Energies in the gaps above the lowest 1, 2, 3 bulk magnetic bands."""
    bands = []
    y = np.arange(Q)
    for kx in np.linspace(0, 2*np.pi/Q, 5):
        for ky in np.linspace(0, 2*np.pi, 5):
            h = np.diag(-2*np.cos(kx + 2*np.pi*y/Q)).astype(complex)
            for j in range(Q):
                k = (j + 1) % Q
                hop = -np.exp(1j*ky) if k == 0 else -1.0
                h[k, j] += hop
                h[j, k] += np.conj(hop)
            bands.append(np.linalg.eigvalsh(h))
    bands = np.array(bands)
    result = {}
    for r in (1, 2, 3):
        low, high = bands[:, r-1].max(), bands[:, r].min()
        assert high > low + 0.2
        result[r] = 0.5*(low + high)
    return result


def lattice_transmissions(e_bulk, e_gate, disorder):
    """All T[p, q] from Green functions with absorbing contact regions."""
    n = WIDTH*LENGTH
    x, y = np.divmod(np.arange(n), WIDTH)
    eta = np.zeros(n)
    label = -np.ones(n, dtype=int)
    for who, depth in ((S, x), (D, LENGTH - 1 - x)):
        sel = depth < 14
        eta[sel] = np.sin(0.5*np.pi*(14 - depth[sel])/14)**2
        label[sel] = who
    for who, x0, upper in ((UL, 22, True), (UR, 72, True),
                           (LL, 22, False), (LR, 72, False)):
        edge = (y >= WIDTH - 11) if upper else (y < 11)
        sel = (x >= x0) & (x < x0 + 18) & edge
        eta[sel] = np.sin(np.pi*(x[sel] - x0 + 0.5)/18)**2
        label[sel] = who
    potential = np.where((x >= 48) & (x < 64), e_bulk - e_gate, 0.0)
    rng = np.random.default_rng(7)
    potential = potential + disorder*rng.uniform(-1, 1, n)
    ab = np.zeros((2*WIDTH + 1, n), dtype=complex)
    ab[WIDTH] = e_bulk - potential + 1j*eta
    bond = (y < WIDTH - 1).astype(float)
    ab[WIDTH + 1] = bond
    ab[WIDTH - 1, 1:] = bond[:-1]
    phase = np.exp(2j*np.pi*y/Q)
    ab[2*WIDTH, :n - WIDTH] = phase[:n - WIDTH]
    ab[0, WIDTH:] = np.conj(phase[:n - WIDTH])
    sites = np.flatnonzero(label >= 0)
    rhs = np.zeros((n, len(sites)), dtype=complex, order="F")
    rhs[sites, np.arange(len(sites))] = 1.0
    green = solve_banded((WIDTH, WIDTH), ab, rhs, overwrite_b=True,
                         check_finite=False)[sites]
    weight = np.zeros((len(sites), 6))
    weight[np.arange(len(sites)), label[sites]] = 2*eta[sites]
    T = weight.T @ (np.abs(green)**2) @ weight
    np.fill_diagonal(T, 0.0)
    assert np.allclose(T.sum(axis=0), T.sum(axis=1), atol=1e-7)
    # choose the field sign for which upper-edge electrons leave the source
    return T if T[UL, S] > T[S, UL] else T.T


energies = midgap_energies()
print("LATTICE TEST (resistances in h/e^2)")
for nu_b, nu_g, disorder in ((2, 1, 0.0), (3, 2, 0.1)):
    T = lattice_transmissions(energies[nu_b], energies[nu_g], disorder)
    ideal = np.zeros((6, 6))
    for key, value in routing(nu_b, nu_g).items():
        ideal[key] = value
    error_T = np.abs(T - ideal).max()
    v = potentials_per_current(T)
    w = potentials_per_current(T.T)          # reversed magnetic field
    target = 1/nu_g - 1/nu_b
    print(f"nu_B={nu_b}, nu_G={nu_g}, disorder +-{disorder} hopping: "
          f"R_L={v[UL]-v[UR]:.5f}, formula {target:.5f}")
    print(f"  lower edge {v[LL]-v[LR]:.5f}, reversed field "
          f"{w[UL]-w[UR]:.5f}, largest error in T {error_T:.1e}")
    # finite absorbers let a small part of a channel pass a contact
    assert error_T < 0.02
    for value, expected in ((v[UL]-v[UR], target), (v[LL]-v[LR], target),
                            (w[UL]-w[UR], target), (v[S]-v[D], 1/nu_g),
                            (v[UL]-v[LL], 1/nu_b), (v[UR]-v[LR], 1/nu_b),
                            (v[UL]-v[LR], 1/nu_g),
                            (v[UR]-v[LL], 2/nu_b - 1/nu_g)):
        assert abs(value - expected) < 5e-3

# ---- probes that touch only the transmitted channels ---------------------


def selective_reading(nu_b, nu_g, kappa_d):
    """Evolve every channel; kappa_d = pair exchange rate times distance."""
    rate = np.zeros((nu_b, nu_b))
    rate[:nu_g, nu_g:] = kappa_d
    rate[nu_g:, :nu_g] = kappa_d
    rate -= np.diag(rate.sum(axis=1))
    start = np.r_[np.ones(nu_g), np.zeros(nu_b - nu_g)]
    return (1 - (expm(rate) @ start)[:nu_g].mean())/nu_g


for nu_b, nu_g in ((3, 1), (4, 2), (5, 2)):
    for kappa_d in (0.0, 0.05, 0.4, 10.0):
        formula = (1/nu_g - 1/nu_b)*(1 - np.exp(-kappa_d*nu_b))
        assert abs(selective_reading(nu_b, nu_g, kappa_d) - formula) < 1e-10

# ---- worked example: low-density AlGaN/GaN Hall bar ----------------------
h, hbar, e, kB = const.h, const.hbar, const.e, const.k
nu_B, nu_G = 4, 2
density = 1.0e16            # m^-2
mass = 0.22*const.m_e       # rough in-plane mass
g_factor = 2.0              # rough
mobility = 3.0              # m^2/Vs
lifetime_ratio = 5.0        # transport / quantum lifetime, rough
width, gate_length = 50e-6, 20e-6
probe_distance, eq_length = 100e-6, 20e-6
bias_current, temperature = 10e-9, 1.0
barrier, permittivity = 20e-9, 9.0
barrier_height, vertical_energy = 0.2*e, 0.05*e
breakdown_field = 3e8       # V/m, rough

RK = h/e**2
field = density*h/(nu_B*e)
density_gate = nu_G*e*field/h
R_L = RK*(1/nu_G - 1/nu_B)
gate_step = e*(density - density_gate)*barrier/(permittivity*const.epsilon_0)
cyclotron = hbar*e*field/mass
zeeman = g_factor*const.physical_constants["Bohr magneton"][0]*field
quantum_time = mobility*mass/e/lifetime_ratio
broadening = hbar/quantum_time
gap = cyclotron - zeeman - broadening
assert gap > 10*kB*temperature
hall_voltage = RK/nu_G*bias_current
assert e*hall_voltage < 0.1*gap


def activated_resistance(T_kelvin):
    """Order of magnitude: sigma_xx = (2e^2/h) exp(-gap/2kT) in the bulk."""
    sxx = 2/RK*np.exp(-gap/(2*kB*T_kelvin))
    total = 0.0
    for nu, length in ((nu_G, gate_length), (nu_B, 2*probe_distance)):
        sigma = np.array([[sxx, nu/RK], [-nu/RK, sxx]])
        total += np.linalg.inv(sigma)[0, 0]*length/width
    return total


print("EXAMPLE INPUTS (rough material values, round dimensions)")
print(f"ungated density {density*1e-4:.2e} cm^-2; nu_B={nu_B}, nu_G={nu_G}")
print(f"mass {mass/const.m_e:.2f} m_e; g {g_factor:.1f}; "
      f"mobility {mobility*1e4:.0f} cm2/Vs")
print(f"transport/quantum lifetime ratio {lifetime_ratio:.0f}")
print(f"width {width*1e6:.0f} um; gate length {gate_length*1e6:.0f} um; "
      f"gate-probe distance {probe_distance*1e6:.0f} um")
print(f"current {bias_current*1e9:.0f} nA; temperature {temperature:.1f} K")
print(f"barrier {barrier*1e9:.0f} nm; relative permittivity "
      f"{permittivity:.1f}")
print("EXAMPLE RESULTS")
print(f"h/e^2 = {RK:.3f} ohm")
print(f"magnetic field = {field:.3f} T")
print(f"gated density = {density_gate*1e-4:.2e} cm^-2")
print(f"parallel-plate gate-voltage change = -{gate_step:.3f} V")
print(f"R_L = {R_L:.3f} ohm = {R_L/RK:.4f} h/e^2")
print(f"longitudinal voltage = {R_L*bias_current*1e6:.3f} uV")
print(f"two-terminal resistance (no contact part) = {RK/nu_G:.3f} ohm")
print(f"ungated Hall resistance = {RK/nu_B:.3f} ohm")
print(f"UR-LL diagonal resistance = {RK*(2/nu_B-1/nu_G):.3f} ohm")
print("NEGLECTED EFFECTS")
print(f"cyclotron energy = {cyclotron/e*1e3:.3f} meV; "
      f"Zeeman energy = {zeeman/e*1e3:.3f} meV")
print(f"level broadening hbar/tau_q = {broadening/e*1e3:.3f} meV; "
      f"gap left = {gap/e*1e3:.3f} meV")
for T_kelvin in (temperature, 4.2):
    extra = activated_resistance(T_kelvin)
    print(f"size of activated R_L change at {T_kelvin:.1f} K ~ {extra:.1e} ohm"
          f" ({extra/R_L:.1e} of R_L)")
print(f"kT/gap at 300 K = {kB*300/gap:.2f} (no plateau if above about 0.1)")
print(f"Hall voltage under gate = {hall_voltage*1e3:.4f} mV")
print(f"current at which e*Hall voltage equals gap = "
      f"{gap/e/(RK/nu_G)*1e6:.3f} uA")
kappa_d = probe_distance/(eq_length*nu_B)
selective = RK*selective_reading(nu_B, nu_G, kappa_d)
print(f"selective probes, assumed mixing length {eq_length*1e6:.0f} um: "
      f"{selective:.1f} ohm ({(selective/R_L-1)*100:.2f} %)")
print(f"selective probes without mixing: "
      f"{RK*selective_reading(nu_B, nu_G, 0.0):.1f} ohm")
leak = 1e-3
R_leak = RK*float(symbolic_resistance(UL, UR).subs({nb: nu_B,
                                                    tg: nu_G + leak}))
print(f"surplus-channel transmission {leak:.0e} changes R_L by "
      f"{R_leak-R_L:.2f} ohm")
magnetic_length = np.sqrt(hbar/(e*field))
print(f"magnetic length = {magnetic_length*1e9:.2f} nm; "
      f"gate length / magnetic length = {gate_length/magnetic_length:.0f}")
barrier_field = gate_step/barrier
print(f"barrier-field change = {barrier_field*1e-8:.3f} MV/cm; "
      f"rough breakdown {breakdown_field*1e-8:.0f} MV/cm")
decay = np.sqrt(2*mass*barrier_height)/hbar
gate_leak = (e*density_gate*width*gate_length*vertical_energy/h
             * np.exp(-2*decay*barrier))
print(f"gate tunnelling, flat {barrier_height/e:.1f} eV barrier, attempt "
      f"energy {vertical_energy/e:.2f} eV ~ {gate_leak:.0e} A")
print(f"field for nu_B={nu_B} at a power-device density of 1e13 cm^-2 = "
      f"{1e17*h/(nu_B*e):.1f} T")
print("PASS")
```

Output:

```
LATTICE TEST (resistances in h/e^2)
nu_B=2, nu_G=1, disorder +-0.0 hopping: R_L=0.50001, formula 0.50000
  lower edge 0.50001, reversed field 0.50001, largest error in T 5.1e-05
nu_B=3, nu_G=2, disorder +-0.1 hopping: R_L=0.16686, formula 0.16667
  lower edge 0.16688, reversed field 0.16688, largest error in T 1.3e-03
EXAMPLE INPUTS (rough material values, round dimensions)
ungated density 1.00e+12 cm^-2; nu_B=4, nu_G=2
mass 0.22 m_e; g 2.0; mobility 30000 cm2/Vs
transport/quantum lifetime ratio 5
width 50 um; gate length 20 um; gate-probe distance 100 um
current 10 nA; temperature 1.0 K
barrier 20 nm; relative permittivity 9.0
EXAMPLE RESULTS
h/e^2 = 25812.807 ohm
magnetic field = 10.339 T
gated density = 5.00e+11 cm^-2
parallel-plate gate-voltage change = -0.201 V
R_L = 6453.202 ohm = 0.2500 h/e^2
longitudinal voltage = 64.532 uV
two-terminal resistance (no contact part) = 12906.404 ohm
ungated Hall resistance = 6453.202 ohm
UR-LL diagonal resistance = 0.000 ohm
NEGLECTED EFFECTS
cyclotron energy = 5.441 meV; Zeeman energy = 1.197 meV
level broadening hbar/tau_q = 0.877 meV; gap left = 3.367 meV
size of activated R_L change at 1.0 K ~ 5.9e-05 ohm (9.2e-09 of R_L)
size of activated R_L change at 4.2 K ~ 1.7e+02 ohm (2.7e-02 of R_L)
kT/gap at 300 K = 7.68 (no plateau if above about 0.1)
Hall voltage under gate = 0.1291 mV
current at which e*Hall voltage equals gap = 0.261 uA
selective probes, assumed mixing length 20 um: 6409.7 ohm (-0.67 %)
selective probes without mixing: 0.0 ohm
surplus-channel transmission 1e-03 changes R_L by -6.45 ohm
magnetic length = 7.98 nm; gate length / magnetic length = 2507
barrier-field change = 0.101 MV/cm; rough breakdown 3 MV/cm
gate tunnelling, flat 0.2 eV barrier, attempt energy 0.05 eV ~ 2e-18 A
field for nu_B=4 at a power-device density of 1e13 cm^-2 = 103.4 T
PASS
```
